\section*{Linear-in-k spin splitting of the conduction band in wurtzite crystals, part 2}

An electron near the conduction-band minimum of a wurtzite crystal has a spin splitting linear in its wavevector $\mathbf k$. Symmetry fixes the form of this splitting but not its size, and even a zero coefficient is allowed. The task here is to find where the coefficient comes from and how large it is.

The wavevector is measured from the zone centre, $z$ is the polar axis, and $k_\parallel^2=k_x^2+k_y^2$. The Pauli matrices $\boldsymbol\sigma$ act on the conduction doublet. Without spin-orbit coupling, its orbital part is a single state $|c\rangle$, unchanged by every operation of the point group $C_{6v}$ (representation $\Gamma_1$).

With free-electron mass $m_0$, momentum $\mathbf p$, lattice-periodic potential $V$ and one-electron Hamiltonian $\mathcal H$ including spin-orbit coupling, the operator acting on the periodic part of a Bloch state is
\begin{equation}
\mathcal H(\mathbf k)=\mathcal H+\frac{\hbar}{m_0}\mathbf k\cdot\boldsymbol\pi+\frac{\hbar^2k^2}{2m_0},
\qquad
\boldsymbol\pi=\mathbf p+\frac{\hbar}{4m_0c^2}\,\boldsymbol\sigma\times\nabla V .
\label{eq:kp}
\end{equation}

The only linear spin term that symmetry permits is
\begin{equation}
H_1=\alpha\,\hat{\mathbf z}\cdot(\mathbf k\times\boldsymbol\sigma)
=\alpha\,(k_x\sigma_y-k_y\sigma_x),
\label{eq:H1}
\end{equation}
with $\alpha$ in meV\,nm. It has opposite signs for the two crystal polarities when the axes in space are held fixed. Through third order,
\begin{equation}
H_{\rm spin}=\left[\alpha+\gamma\,(b\,k_z^2-k_\parallel^2)\right](k_x\sigma_y-k_y\sigma_x),
\label{eq:cubic}
\end{equation}
where $\gamma$ and $\gamma b$ are independent material coefficients, in meV\,nm$^3$.

For in-plane motion with effective mass $m^*$, the two branches are, to leading order,
\begin{equation}
E_\pm=\frac{\hbar^2k_\parallel^2}{2m^*}\pm|\alpha|k_\parallel,\qquad
E_+-E_-=2|\alpha|k_\parallel .
\label{eq:split}
\end{equation}
The spin in the upper branch is parallel to $\alpha\,\hat{\mathbf z}\times\mathbf k$, and in the lower branch antiparallel. For sheet density $n$ and $m^*|\alpha|/\hbar^2$ much smaller than $k_F=\sqrt{2\pi n}$, both Fermi circles lie close to $k_F$, and the splitting at the Fermi level is $2|\alpha|k_F$.

\subsection{The process that gives a linear term}

To first order in spin-orbit coupling there are two possible sources. One is the direct term in the $\mathbf k$-dependent Hamiltonian, $(\hbar^2/4m_0^2c^2)(\nabla V\times\mathbf k)\cdot\boldsymbol\sigma$, averaged over $|c\rangle$. With $H_0$ the Hamiltonian without spin-orbit coupling, $[\mathbf p,H_0]=-i\hbar\nabla V$, so
\begin{equation}
\langle c|\nabla V|c\rangle=\frac{i}{\hbar}\langle c|[\mathbf p,H_0]|c\rangle=0,
\end{equation}
because $|c\rangle$ is an eigenstate of $H_0$. The mean force in a stationary state is zero, and the direct term drops out at this order.

The other source is a two-step process. The momentum term takes the electron from $|c\rangle$ to another orbital, and spin-orbit coupling brings it back, or the two act in the opposite order. For in-plane $\mathbf k$ the intermediate orbital must transform like $x$ or $y$. The process needs both matrix elements to be nonzero, and this is where the polar crystal enters.

\subsection{A model with four orbitals}

Take one $s$ orbital and three $p$ orbitals $x,y,z$ at the zone centre, each with two spin states. Their energies are $E_s$, $E_x=E_y$ and $E_z$. The couplings are as follows.

\begin{enumerate}
\item The potential of the polar crystal couples $s$ and $z$ through a real matrix element $w$. Inversion or a horizontal mirror would forbid it, because $z$ is odd and $s$ is even.
\item The momentum term gives $\langle s|H|j\rangle=iPk_j$. It is imaginary because the orbitals are real and $\mathbf p=-i\hbar\nabla$. We use one real constant $P$ for all three directions.
\item Spin-orbit coupling in the $p$ shell is $\lambda\,\mathbf L\cdot\boldsymbol\sigma$, with $(L_j)_{kl}=-i\varepsilon_{jkl}$. The eigenvalues of $\mathbf L\cdot\boldsymbol\sigma$ are $1$ and $-2$, so the atomic-like splitting is $3\lambda$.
\end{enumerate}
The kinetic term $\hbar^2k^2/2m_0$ is added to all states. Remote bands, and momentum matrix elements within the $p$ shell, are left out.

At $\mathbf k=0$, without spin-orbit coupling, write
\begin{equation}
|c\rangle=\cos\theta\,|s\rangle+\sin\theta\,|z\rangle,\qquad
|z'\rangle=-\sin\theta\,|s\rangle+\cos\theta\,|z\rangle .
\end{equation}
These are eigenstates if their mutual matrix element vanishes:
\begin{equation}
\langle z'|H|c\rangle=w\cos2\theta-\tfrac12(E_s-E_z)\sin2\theta=0 .
\end{equation}
Hence
\begin{equation}
\tan2\theta=\frac{2w}{E_s-E_z},\qquad
E_c=\frac{E_s+E_z}{2}+\sqrt{\left(\frac{E_s-E_z}{2}\right)^2+w^2}.
\end{equation}

\subsection{Second-order perturbation theory}

The spin-orbit elements needed are
\begin{equation}
\langle x|\lambda\mathbf L\cdot\boldsymbol\sigma|z\rangle=i\lambda\sigma_y,\qquad
\langle y|\lambda\mathbf L\cdot\boldsymbol\sigma|z\rangle=-i\lambda\sigma_x ,
\end{equation}
since $(L_y)_{xz}=-i\varepsilon_{yxz}=i$ and $(L_x)_{yz}=-i\varepsilon_{xyz}=-i$. Let $H'$ be the sum of the momentum and spin-orbit terms. With the Hermitian conjugates of these elements,
\begin{align}
\langle c|H'|x\rangle&=i(P\cos\theta\,k_x-\lambda\sin\theta\,\sigma_y),\\
\langle c|H'|y\rangle&=i(P\cos\theta\,k_y+\lambda\sin\theta\,\sigma_x).
\end{align}
Each bracket is Hermitian, so each element times its conjugate is the square of the bracket. The intermediate states $x$ and $y$ contribute
\begin{equation}
\frac{(P\cos\theta\,k_x-\lambda\sin\theta\,\sigma_y)^2+(P\cos\theta\,k_y+\lambda\sin\theta\,\sigma_x)^2}{E_c-E_x}.
\end{equation}
Expanding the squares with $\sigma_x^2=\sigma_y^2=1$ gives
\begin{equation}
\frac{P^2\cos^2\theta\,k_\parallel^2-2P\lambda\sin\theta\cos\theta\,(k_x\sigma_y-k_y\sigma_x)+2\lambda^2\sin^2\theta}{E_c-E_x}.
\end{equation}
The state $z'$ adds no spin term, because spin-orbit coupling has no matrix element between $|c\rangle$ and $|z'\rangle$: neither contains $x$ or $y$.

The three parts have separate meanings. The last is a constant shift. The first, with the free-electron kinetic term, gives the in-plane mass:
\begin{equation}
\frac{m_0}{m^*}=1+\frac{2m_0}{\hbar^2}\frac{P^2\cos^2\theta}{E_c-E_x}.
\label{eq:mass}
\end{equation}
The middle part has the form required by symmetry, with
\begin{equation}
\alpha=-\frac{P\lambda\sin2\theta}{E_c-E_x}.
\label{eq:alpha}
\end{equation}

Equation~\eqref{eq:alpha} is of first order in $\lambda$. It vanishes without spin-orbit coupling and also without polar mixing. Reversing the sign of $w$ reverses $\theta$ and $\alpha$, as expected for the opposite crystal polarity.

The next correction can be traced. Spin-orbit coupling connects $|c\rangle|{\uparrow}\rangle$ to the combination $(x+iy)|{\downarrow}\rangle$, whose own spin-orbit energy is $-\lambda$. The other spin behaves in the same way. The denominator becomes $E_c-E_x+\lambda$, which lowers $|\alpha|$ by the fraction $\lambda/(E_c-E_x)$ to leading order.

\subsection{Numbers for the four-orbital model}

We choose $P=0.70$~eV\,nm, $E_s=3.40$~eV, $E_x=0$, $E_z=0.05$~eV, $w=0.50$~eV and $3\lambda=15$~meV. Then
\begin{equation}
E_c=1.725+\sqrt{1.675^2+0.50^2}=3.473\ \text{eV},\qquad
\sin2\theta=\frac{0.50}{1.748}=0.286 .
\end{equation}
The $p_z$ weight of the conduction state is $\sin^2\theta=0.021$. Equation~\eqref{eq:alpha} gives
\begin{equation}
\alpha=-\frac{0.70\times0.0050\times0.286}{3.473}\ \text{eV\,nm}
=-0.288\ \text{meV\,nm}.
\end{equation}
Direct numerical diagonalization of the $8\times8$ matrix at $k_x=0.002$~nm$^{-1}$ also gives $-0.288$~meV\,nm. Its magnitude is smaller than the formula's by $0.14\%$ of the latter, in agreement with $\lambda/(E_c-E_x)=0.005/3.473$.

With $\hbar^2/2m_0=0.0381$~eV\,nm$^2$, Eq.~\eqref{eq:mass} gives
\begin{equation}
\frac{m_0}{m^*}=1+\frac{0.49\times0.979}{0.0381\times3.473}=4.63,\qquad m^*=0.216\,m_0 .
\end{equation}

\subsection{Permission is not compulsion}

A lattice model shows that $\alpha$ can vanish although the symmetry allows it. Put $s$ and $p$ orbitals on the four atoms of the wurtzite cell and let electrons hop between nearest neighbours. In the ideal structure each atom sits at the centre of a regular tetrahedron, so the vectors $\mathbf d$ to its four neighbours add to zero.

Consider a state at $\mathbf k=0$ with equal $s$ amplitudes on all cations and equal $s$ amplitudes on all anions. Its coupling to a neighbouring $p$ orbital is proportional to the component of $\mathbf d$ along that orbital. The four contributions cancel, so the state contains no $p$ orbital. Spin-orbit coupling, which acts on $p$ orbitals here, leaves it untouched. The term linear in $\mathbf k$ within this doublet comes from hopping between $s$ orbitals and is proportional to $\sum\mathbf k\cdot\mathbf d=0$. Therefore $\alpha=0$.

For numbers we take $a=0.32$~nm and the ideal ratio $c/a=\sqrt{8/3}$. The $s$ and $p$ energies are $1$ and $8$~eV on the cation, $-12$ and $0$~eV on the anion. The hopping parameters are $V_{ss}=-1.0$, $V_{sp}=2.0$, $V_{pp\sigma}=4.0$ and $V_{pp\pi}=-0.8$~eV. The spin-orbit splittings are $150$~meV on the cation and $15$~meV on the anion. These are round values, not a fit.

Diagonalization of the resulting $32\times32$ matrix gives the coefficient $(E_+-E_-)/2k_x$, with a sign taken from the spin direction. In the ideal lattice it grows by a factor $3.99$ when $k_x$ rises from $0.1$ to $0.2$~nm$^{-1}$. The splitting thus starts as $k^3$.

Now weaken all hopping along the bonds parallel to $z$ by $10\%$, with everything else fixed. The cancellation fails, $p_z$ character enters, and the linear coefficient becomes $0.250$~meV\,nm. The symmetry is the same in both cases. The sign cannot be compared with that of the four-orbital model, where the sign of $w$ was chosen freely.

\subsection{An electron gas at a nitride interface}

Take a sheet density $n=10^{13}$~cm$^{-2}=0.10$~nm$^{-2}$, in the regime of an AlGaN/GaN heterostructure, and place all electrons in the lowest subband. Then
\begin{equation}
k_F=\sqrt{2\pi\times0.10}=0.793\ \text{nm}^{-1},\qquad
2|\alpha|k_F=2\times0.2878\times0.7927=0.456\ \text{meV}.
\end{equation}
The parabolic Fermi energy is $\hbar^2k_F^2/2m^*=111$~meV, so the splitting is a small part of it. At this density a second subband may also be occupied. The lowest subband then has a smaller $k_F$ and a smaller linear splitting. Diagonalizing the eight-band matrix at $k_F$ gives $0.425$~meV. At $k_z=0$, higher powers of $k$ within that model therefore lower the linear estimate by $7\%$ at this density. With $k_z=0.7$~nm$^{-1}$ added, a size typical of confinement, the same matrix gives $0.403$~meV, or $12\%$ below the linear estimate.

\subsection{Cubic terms and confinement}

The ideal lattice model has $\alpha=0$, so it isolates terms beyond the linear one. Its coefficient at $k_F$ and $k_z=0$ is $0.017$~meV\,nm. For small in-plane $k$ and $k_z=0.7$~nm$^{-1}$ it is $-0.053$~meV\,nm. In the cubic formula these correspond to
\begin{equation}
\gamma=-\frac{0.0167}{0.793^2}=-0.027\ \text{meV\,nm}^3,\qquad
\gamma b=-\frac{0.0527}{0.7^2}=-0.108\ \text{meV\,nm}^3,
\end{equation}
and $b\approx4$. These values include higher powers of $k$; at small wavevectors the model gives $\gamma=-0.028$ and $\gamma b=-0.112$~meV\,nm$^3$. The value $k_z=0.7$~nm$^{-1}$ is a round choice for the root-mean-square wavevector of a confined electron.

With both wavevectors present the model gives $-0.034$~meV\,nm, which is $12\%$ of the magnitude of $\alpha$ found above. The correction may add or subtract, since the relative sign of the two models is not fixed.

These sizes belong to the chosen hopping values and are not predictions for GaN. The conduction mass of the ideal lattice model is $0.54\,m_0$, well above that of GaN. Raising $V_{sp}$ to $3.0$~eV brings the mass to $0.22\,m_0$ and more than doubles both cubic coefficients, while $b$ stays near 4.

\subsection{The field at the interface}

The electron gas also sits in an electric field. To estimate its contribution, let the potential energy $V(z)$ vary slowly and remove the $p$ states. In this estimate we set $w=0$ and $E_x=E_z=0$. With $G=(E-V-\lambda\mathbf L\cdot\boldsymbol\sigma)^{-1}$ the conduction Hamiltonian acquires the term
\begin{equation}
P^2\sum_{ij}k_iG_{ij}k_j,\qquad k_z=-i\partial_z .
\end{equation}
The order of factors matters because $G$ depends on $z$. The projectors onto the eigenvalues $1$ and $-2$ of $\mathbf L\cdot\boldsymbol\sigma$ are $(2+\mathbf L\cdot\boldsymbol\sigma)/3$ and $(1-\mathbf L\cdot\boldsymbol\sigma)/3$. The spin-dependent part of $G$ is therefore $g\,\mathbf L\cdot\boldsymbol\sigma$. Where $V=0$,
\begin{equation}
g(E)=\frac13\left[\frac1{E-\lambda}-\frac1{E+2\lambda}\right],
\end{equation}
and elsewhere $E$ is replaced by $E-V(z)$. Since $G_{xz}$ contains $ig\sigma_y$ and $G_{zx}$ contains $-ig\sigma_y$, the terms with $k_x$ give
\begin{equation}
iP^2k_x\sigma_y(gk_z-k_zg)=-P^2\frac{dg}{dz}\,k_x\sigma_y .
\end{equation}
Here $gk_z-k_zg=i\,dg/dz$. The terms with $k_y$ have the opposite sign and $\sigma_x$, so the form is again that of $H_1$. A force of magnitude $eF$ gives
\begin{equation}
|\alpha_F|=P^2\left|\frac{dg}{dE}\right|eF
=\frac{P^2eF}{3}\left[\frac1{(E-\lambda)^2}-\frac1{(E+2\lambda)^2}\right].
\end{equation}

By Gauss's law the gas screens a field $en/\epsilon_0\epsilon_r$, if other charge in the GaN is neglected. Half of this is the mean value within the gas. For $\epsilon_r=9$ it is $1.0$~MV/cm, or $0.10$~V/nm. With $E=E_c$ we find $|\alpha_F|=0.012$~meV\,nm, which is $4\%$ of $|\alpha|$.

This is an estimate of size. The band steps at the barrier contribute terms of the same kind. With the same $\lambda$ and $P$ on both sides, they nearly cancel the field term if all bands step by the same energy, and add to it if the valence edge steps the opposite way to the conduction edge, as at an AlGaN/GaN interface. A larger $\lambda$ in the barrier works in the opposite sense and can undo this addition. Their size for a real barrier is not calculated here. Nor is the effect of the field on $w$.

\subsection{Temperature and scattering}

The thermal energy is $0.34$~meV at 4~K and $26$~meV at 300~K. At room temperature the thermal spread of occupied states is much wider than the splitting, although the splitting itself remains in the band structure.

Scattering blurs the levels by about $\hbar/\tau$, with $\tau=\mu_e m^*/e$ for mobility $\mu_e$. A rough low-temperature mobility of $20\,000$~cm$^2$/Vs gives $0.27$~meV, below the splitting of $0.46$~meV. A rough room-temperature value of $1500$~cm$^2$/Vs gives $3.6$~meV, about eight times the splitting. Mobility gives little weight to small-angle scattering, so the actual level width can be larger.

\subsection{Comparison with real material}

The gap near 3.5~eV, the mass near $0.2\,m_0$, the spin-orbit splitting of some 15~meV and the density are roughly typical of GaN and its heterostructures. Many reported linear coefficients lie roughly between a few tenths of a meV\,nm and 1~meV\,nm, and some are larger. The model value lies at the lower end, but this does not confirm the model, because $w$ was chosen and $\alpha$ is nearly proportional to it while $w$ is small compared with $E_s-E_z$. A real device breaks the assumption of an infinite crystal along $z$. In the ideal lattice model, a wavevector $k_z=0.7$~nm$^{-1}$ shifts the small-$k$ coefficient by $0.053$~meV\,nm, or $18\%$ of the four-orbital $|\alpha|$. With $V_{sp}=3.0$~eV, which gives a mass close to that of GaN, the shift is about $40\%$ of the same value. The lattice with weakened axial bonds and the original hopping values contains both the linear term and the shift. There the coefficient falls from $0.250$ to $0.191$~meV\,nm, or by $24\%$. The size of the shift in GaN itself is not determined here. Penetration into the alloy barrier and the abrupt interface add changes that neither model contains.
